# Slope Energy of Thermionic-Field Emission through a Parabolic Schottky Barrier: test program

```python
"""Thermionic-field emission through a parabolic Schottky barrier.

Result under test: for U(x) = a (w-x)^2 with band bending Eb = a w^2, the
product exp(-S(E)) exp(-E/kT) is largest at Em = Eb / cosh(E00/kT)^2, where it
equals exp(-Eb/E0) with E0 = E00 coth(E00/kT).
S: WKB exponent; E: energy of motion normal to the contact, from the bulk
conduction-band edge; a = q^2 N/(2 eps); E00 = (q hbar/2) sqrt(N/(m eps)).
Units inside the program: eV, nm, and donors per nm^3 unless a name says cm3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Rough typical values for a metal on implanted and annealed n-type GaAs
MASS, EPS_R, GAP, PHI_B = 0.067, 12.9, 1.42, 0.80
IMPLANTED_CM3, ACTIVE_FRACTION = 2e18, 0.5
TEMPERATURE, BIAS = 300.0, 0.25
METAL_DEPTH = 5.5      # metal band bottom below metal Fermi level, eV
GRADING = 0.20         # relative doping deficit at the surface

KB = const.k / const.e
HBAR_EVS = const.hbar / const.e
H2M0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
H2M = H2M0 / MASS                       # hbar^2/(2m), eV nm^2
Q2_EPS = const.e / const.epsilon_0 * 1e9 / EPS_R   # q^2/eps, eV nm


def curvature(donors):
    return Q2_EPS * donors / 2


def tunnel_energy(donors):
    return np.sqrt(H2M * curvature(donors))


def slope_formula(e00, kT):
    return e00 / np.tanh(e00 / kT)


def electron_density(level, kT):
    """Electrons per nm^3 when the Fermi level is `level` above the edge."""
    level = np.atleast_1d(level)
    s = np.linspace(0, np.sqrt(0.5 + 40 * kT), 600)
    occupied = expit((level[:, None] - s**2) / kT)
    return trapezoid(2 * s**2 * occupied, s, axis=1) / (2 * np.pi**2 * H2M**1.5)


def fermi_level(donors, kT):
    return brentq(lambda f: electron_density(f, kT)[0] / donors - 1,
                  -0.5, 0.4, xtol=1e-13)


def wkb_quadrature(E, Eb, a):
    """WKB exponent from its definition; y = distance from depletion edge."""
    y0, w = np.sqrt(E / a), np.sqrt(Eb / a)

    def integrand(z):
        y = y0 + z * z
        return np.sqrt(max(a * y * y - E, 0.0) / H2M) * 2 * z
    return 2 * quad(integrand, 0, np.sqrt(w - y0), epsabs=1e-12, epsrel=1e-11)[0]


def wkb_closed(E, Eb, e00):
    r = np.sqrt(1 - E / Eb)
    return Eb / e00 * (r - E / Eb * np.arctanh(r))


def barrier(Eb, donors, kT, level, tail, grading, points):
    """Distance from the metal and band-edge energy, without image force."""
    a = curvature(donors)
    if tail:      # free electrons screen the donors near the depletion edge
        U = Eb * np.linspace(0, 1, points)**2
        charge = 1 - electron_density(level - U, kT) / donors
        G = cumulative_trapezoid(charge, U, initial=0)
        keep = U > 1e-3
        U, G = U[keep], G[keep]
        y = cumulative_trapezoid(1 / (2 * np.sqrt(a * G)), U, initial=0)
        return (y[-1] - y)[::-1], U[::-1]
    if grading:   # fixed linear donor profile, full value at reference edge
        w_ref = np.sqrt((PHI_B + level - BIAS) / a)
        base, rise = 1 - grading, grading / w_ref
        w = brentq(lambda v: 2*a*(base*v**2/2 + rise*v**3/3) - Eb, 0, 4*w_ref)
        x = np.linspace(0, w, points)
        L = w - x
        return x, 2 * a * ((base + rise * x) * L**2 / 2 + rise * L**3 / 3)
    w = np.sqrt(Eb / a)
    x = np.linspace(0, w, points)
    return x, a * (w - x)**2


def wave_transmission(E, Eb, donors, metal_fermi, slices):
    """Transmission from the Schroedinger equation, piecewise constant U."""
    a = curvature(donors)
    w = np.sqrt(Eb / a)
    d = w / slices
    k_metal = np.sqrt((E - metal_fermi + METAL_DEPTH) / H2M0)
    psi = np.ones(len(E), complex)
    phi = -1j * k_metal                 # derivative divided by relative mass
    for x in (np.arange(slices) + 0.5) * d:
        kap = np.sqrt((a * (w - x)**2 - E) / H2M + 1e-14j)
        c, s = np.cosh(kap * d), np.sinh(kap * d)
        psi, phi = c*psi + MASS*s/kap*phi, kap/MASS*s*psi + c*phi
    k = np.sqrt(E / H2M)
    incident = (psi + 1j * MASS * phi / k) / 2
    return k_metal * MASS / k / abs(incident)**2


def current(V, donors, T, fermi=False, back=False, tail=False, image=False,
            gap=None, grading=0.0, wave=False, mesh=1):
    """Current density in A/cm^2 from the full energy integral."""
    kT = KB * T
    level = fermi_level(donors, kT)
    Eb = PHI_B + level - V
    E = np.linspace(2e-3, Eb + 15 * kT, 700 * mesh)
    if wave:
        trans = wave_transmission(E, Eb, donors, level - V, 1200 * mesh)
    else:
        x, U = barrier(Eb, donors, kT, level, tail, grading, 3000 * mesh)
        if image:
            U = U - Q2_EPS / (16 * np.pi * np.maximum(x, 1e-6))
        depth = np.maximum(U[None, :] - E[:, None], 0)
        if gap:
            depth = depth * (1 - depth / gap)
        trans = np.exp(-2 * trapezoid(np.sqrt(depth / H2M), x, axis=1))
    z = (level - E) / kT
    supply = np.logaddexp(0, z) if fermi else np.exp(z)
    if back:
        zb = z - V / kT
        supply = supply - (np.logaddexp(0, zb) if fermi else np.exp(zb))
    flux = kT / (4*np.pi**2*HBAR_EVS*H2M) * trapezoid(trans * supply, E)
    return const.e * flux * 1e14


def slope_energy(donors, T, **options):
    h = 0.005
    up = current(BIAS + h, donors, T, **options)
    down = current(BIAS - h, donors, T, **options)
    return 2 * h / np.log(up / down)


def donors_from_slope(E0, kT):
    e00 = brentq(lambda v: slope_formula(v, kT) - E0, 1e-5, 0.2)
    return 2 * e00**2 / (H2M * Q2_EPS)


# ---------------------------------------------------------------- example
donors = IMPLANTED_CM3 * ACTIVE_FRACTION * 1e-21
kT = KB * TEMPERATURE
a, e00 = curvature(donors), tunnel_energy(donors)
u = e00 / kT
E0 = slope_formula(e00, kT)
level = fermi_level(donors, kT)
Eb = PHI_B + level - BIAS
Em = Eb / np.cosh(u)**2
sigma = np.sqrt(2 * e00 * Eb * np.tanh(u)) / np.cosh(u)
width = np.sqrt(Eb / a)

# ------------------------------------------------------------------ tests
e00_si = const.e * const.hbar / 2 * np.sqrt(
    donors * 1e27 / (MASS * const.m_e * EPS_R * const.epsilon_0)) / const.e
assert abs(e00_si / e00 - 1) < 1e-9

# closed WKB exponent and its derivative with respect to band bending
for share in (0.05, 0.3, 0.6, 0.9):
    E = share * Eb
    assert abs(wkb_quadrature(E, Eb, a) - wkb_closed(E, Eb, e00)) < 1e-7
    h = 1e-4
    dS = (wkb_quadrature(E, Eb + h, a) - wkb_quadrature(E, Eb - h, a)) / (2*h)
    assert abs(dS * e00 / np.sqrt(1 - share) - 1) < 1e-4

# position, height, bias slope and curvature of the maximum, by search
for ratio in (0.4, u, 1.5):
    kt = e00 / ratio

    def search(bend):
        return minimize_scalar(lambda E: wkb_quadrature(E, bend, a) + E / kt,
                               bounds=(1e-4 * bend, 0.9999 * bend),
                               method="bounded", options={"xatol": 1e-8})
    best = search(Eb)
    peak = Eb / np.cosh(ratio)**2
    assert abs(best.x / peak - 1) < 1e-3
    assert abs(best.fun * slope_formula(e00, kt) / Eb - 1) < 1e-6
    step = 0.01
    rate = (search(Eb + step).fun - search(Eb - step).fun) / (2 * step)
    assert abs(rate * slope_formula(e00, kt) - 1) < 1e-5
    h = 0.003
    second = (wkb_quadrature(peak + h, Eb, a) - 2 * wkb_quadrature(peak, Eb, a)
              + wkb_quadrature(peak - h, Eb, a)) / h**2
    variance = 2 * e00 * Eb * np.tanh(ratio) / np.cosh(ratio)**2
    assert abs(second * variance - 1) < 0.01


# Gaussian integral and the prefactor's share of the slope
def energy_integral(bend):
    E = np.linspace(1e-7 * bend, bend, 40001)
    below = trapezoid(np.exp(-wkb_closed(E, bend, e00) - E / kT), E)
    above = kT * np.exp(-bend / kT)
    return below + above, above


def gaussian_integral(bend):
    s = np.sqrt(2 * e00 * bend * np.tanh(u)) / np.cosh(u)
    return np.sqrt(2 * np.pi) * s * np.exp(-bend / E0)


high = 6.0     # tall barrier, where the Gaussian estimate must become sharp
assert abs(gaussian_integral(high) / energy_integral(high)[0] - 1) < 0.02
rate = np.log(energy_integral(high - 0.05)[0]
              / energy_integral(high + 0.05)[0]) / 0.1
assert abs((1 / E0 - rate) * 2 * high - 1) < 0.05

# hot and cold limits
assert abs((slope_formula(e00, 20*e00) - 20*e00) * 60 / e00 - 1) < 0.01
assert abs(slope_formula(e00, e00 / 8) / e00 - 1) < 1e-6


# thermal density of a full oscillator, summed over its eigenstates
def oscillator_density(q):
    before, now, total = 0.0, np.exp(-q * q / 2), 0.0
    for n in range(400):
        total += np.exp(-2 * u * n) * now**2
        before, now = now, (np.sqrt(2/(n+1))*q*now - np.sqrt(n/(n+1))*before)
    return total


log_ratio = np.log(oscillator_density(np.sqrt(Eb/e00)) / oscillator_density(0.))
assert abs(log_ratio * E0 / Eb + 1) < 1e-6

# supply function against a direct sum over momentum space
floor = 0.1
kmax = np.sqrt((floor + 25 * kT) / H2M)
kx = np.linspace(np.sqrt(floor / H2M), kmax, 1200)
kt = np.linspace(0, kmax, 1200)
occ = expit((level - H2M * (kx[:, None]**2 + kt[None, :]**2)) / kT)
direct = trapezoid(trapezoid(occ * kt, kt, axis=1) * 2*H2M*kx/HBAR_EVS, kx)
direct *= 2 * 2 * np.pi / (2 * np.pi)**3
Egrid = np.linspace(floor, floor + 30 * kT, 4000)
derived = kT / (4*np.pi**2*HBAR_EVS*H2M) * trapezoid(
    np.logaddexp(0, (level - Egrid) / kT), Egrid)
assert abs(direct / derived - 1) < 2e-3

# both modified barriers must satisfy Poisson's equation
for tail, grading in ((True, 0.0), (False, GRADING)):
    x, U = barrier(Eb, donors, kT, level, tail, grading, 3000)
    bend = np.gradient(np.gradient(U, x), x) / (2 * a)
    if tail:
        wanted = 1 - electron_density(level - U, kT) / donors
    else:
        wanted = 1 - grading + grading * x / width
    assert np.max(abs(bend - wanted)[50:-50]) < 0.01

# full integral at the example's own barrier
base = slope_energy(donors, TEMPERATURE)
corrected = 1 / (1 / E0 - 1 / (2 * Eb))
assert abs(base / corrected - 1) < 0.03
base_shift = slope_energy(donors, TEMPERATURE, mesh=2) - base
wave = slope_energy(donors, TEMPERATURE, wave=True)
wave_shift = slope_energy(donors, TEMPERATURE, wave=True, mesh=2) - wave
assert abs(wave / base - 1) < 0.10
combined_options = dict(fermi=True, back=True, tail=True, image=True, gap=GAP)
combined = slope_energy(donors, TEMPERATURE, **combined_options)
combined_shift = slope_energy(donors, TEMPERATURE, mesh=2,
                              **combined_options) - combined
assert max(abs(base_shift), abs(wave_shift), abs(combined_shift)) < 1e-4

# ----------------------------------------------------------------- output
print(f"inputs: mass {MASS} m_e, eps_r {EPS_R}, gap {GAP} eV, phi_B {PHI_B} eV")
print(f"implanted {IMPLANTED_CM3:.1e} cm^-3, active share {ACTIVE_FRACTION}")
print(f"active donors N = {donors*1e21:.2e} cm^-3")
print(f"T = {TEMPERATURE:.0f} K, forward bias = {BIAS} V")
print(f"kT = {kT*1e3:.2f} meV")
print(f"E00 = {e00*1e3:.2f} meV = {e00*const.e/const.value('Hartree energy'):.3e} hartree")
print(f"u = E00/kT = {u:.4f}, tanh u = {np.tanh(u):.4f}")
print(f"E0 = E00 coth u = {E0*1e3:.2f} meV; E0/kT = {E0/kT:.4f}")
print(f"bulk Fermi level above band edge = {level*1e3:.1f} meV")
print(f"band bending Eb = {Eb:.4f} eV")
print(f"peak energy Em = {Em:.4f} eV, width sigma = {sigma:.4f} eV")
print(f"(Em - Fermi level)/kT = {(Em-level)/kT:.2f}")
print(f"(Eb - Em)/sigma = {(Eb-Em)/sigma:.2f}")
print(f"Eb/E0 = {Eb/E0:.3f}, Eb/kT = {Eb/kT:.3f}, Eb/E00 = {Eb/e00:.3f}")
print(f"depletion width = {width:.2f} nm, donor spacing N^(-1/3) = {donors**(-1/3):.2f} nm")
print(f"largest field = {2*Eb/width*10:.3f} MV/cm")
total, above = energy_integral(Eb)
print(f"share of current passing above barrier top = {100*above/total:.2f} %")
print(f"Gaussian estimate / full integral = {gaussian_integral(Eb)/total:.4f}")
print(f"current density, Boltzmann and WKB = {current(BIAS, donors, TEMPERATURE):.3e} A/cm^2")
print(f"slope energy with -1/(2Eb) term = {corrected*1e3:.2f} meV")
print(f"slope energy, full integral = {base*1e3:.2f} meV")
print(f"  shift on doubling meshes = {base_shift*1e3:.4f} meV")
print("change of slope energy from each neglected effect:")
for name, options in (("Fermi occupation", dict(fermi=True)),
                      ("return flow from metal", dict(back=True)),
                      ("free carriers at depletion edge", dict(tail=True)),
                      ("image force (static eps)", dict(image=True)),
                      ("two-band dispersion in gap (normal energy only)", dict(gap=GAP)),
                      ("20% lower doping at surface", dict(grading=GRADING))):
    change = slope_energy(donors, TEMPERATURE, **options) - base
    print(f"  {name}: {change*1e3:+.3f} meV")
print(f"  wave matching instead of WKB: {(wave-base)*1e3:+.3f} meV")
print(f"    metal band depth {METAL_DEPTH} eV; mesh shift {wave_shift*1e3:.4f} meV")
print(f"combined model (first five effects) = {combined*1e3:.2f} meV")
print(f"  shift on doubling meshes = {combined_shift*1e3:.4f} meV")
print("donors read from slope by simple formula / true donors:")
print(f"  full integral {donors_from_slope(base, kT)/donors:.3f}, "
      f"combined {donors_from_slope(combined, kT)/donors:.3f}")
print("T (K): E0, full integral with Fermi occupation (meV); Em, Fermi level (eV)")
for T in (77.0, 200.0, 300.0, 400.0):
    kt = KB * T
    f = fermi_level(donors, kt)
    em = (PHI_B + f - BIAS) / np.cosh(e00 / kt)**2
    full = slope_energy(donors, T, fermi=True)
    print(f"  {T:.0f}: {slope_formula(e00, kt)*1e3:.2f}, {full*1e3:.2f}; {em:.4f}, {f:.4f}")
print("active share: N (cm^-3); E00, E0, combined model (meV) at 300 K")
for share in (0.25, 0.5, 1.0):
    n = IMPLANTED_CM3 * share * 1e-21
    e = tunnel_energy(n)
    full = slope_energy(n, TEMPERATURE, **combined_options)
    print(f"  {share}: {n*1e21:.1e}; {e*1e3:.2f}, {slope_formula(e, kT)*1e3:.2f}, {full*1e3:.2f}")
print("tests ok")
```

Running it gives:

```
inputs: mass 0.067 m_e, eps_r 12.9, gap 1.42 eV, phi_B 0.8 eV
implanted 2.0e+18 cm^-3, active share 0.5
active donors N = 1.00e+18 cm^-3
T = 300 K, forward bias = 0.25 V
kT = 25.85 meV
E00 = 19.97 meV = 7.339e-04 hartree
u = E00/kT = 0.7725, tanh u = 0.6484
E0 = E00 coth u = 30.80 meV; E0/kT = 1.1914
bulk Fermi level above band edge = 41.9 meV
band bending Eb = 0.5919 eV
peak energy Em = 0.3431 eV, width sigma = 0.0943 eV
(Em - Fermi level)/kT = 11.65
(Eb - Em)/sigma = 2.64
Eb/E0 = 19.216, Eb/kT = 22.895, Eb/E00 = 29.637
depletion width = 29.05 nm, donor spacing N^(-1/3) = 10.00 nm
largest field = 0.407 MV/cm
share of current passing above barrier top = 0.28 %
Gaussian estimate / full integral = 1.0203
current density, Boltzmann and WKB = 1.480e-01 A/cm^2
slope energy with -1/(2Eb) term = 31.62 meV
slope energy, full integral = 31.66 meV
  shift on doubling meshes = -0.0001 meV
change of slope energy from each neglected effect:
  Fermi occupation: +0.007 meV
  return flow from metal: -0.002 meV
  free carriers at depletion edge: +0.060 meV
  image force (static eps): -0.278 meV
  two-band dispersion in gap (normal energy only): +1.694 meV
  20% lower doping at surface: -0.372 meV
  wave matching instead of WKB: +0.442 meV
    metal band depth 5.5 eV; mesh shift -0.0000 meV
combined model (first five effects) = 32.74 meV
  shift on doubling meshes = 0.0003 meV
donors read from slope by simple formula / true donors:
  full integral 1.182, combined 1.413
T (K): E0, full integral with Fermi occupation (meV); Em, Fermi level (eV)
  77: 20.07, 20.91; 0.0058, 0.0537
  200: 24.34, 24.92; 0.1957, 0.0492
  300: 30.80, 31.67; 0.3431, 0.0419
  400: 38.24, 39.61; 0.4230, 0.0316
active share: N (cm^-3); E00, E0, combined model (meV) at 300 K
  0.25: 5.0e+17; 14.12, 28.37, 29.42
  0.5: 1.0e+18; 19.97, 30.80, 32.74
  1.0: 2.0e+18; 28.24, 35.40, 40.13
tests ok
```
